# Depth-Dependent Ultraviolet Absorption in a Uniform Film on a Reflecting Substrate: verification in Python

```python
"""
Result under test: absorption in a uniform film on a reflecting substrate,
  q(z) = 2 alpha n rho |A|^2 exp(-alpha d)
         * [cosh(alpha x - ln rho) + cos(2 k0 n x + phi)],   x = d - z.
q: absorbed power per volume / incident intensity; z: depth; d: thickness;
N = n + i kappa: film index; Ns: substrate index; k0 = 2 pi / wavelength;
alpha = 2 k0 kappa; rho exp(i phi): film-to-substrate amplitude reflection;
A: amplitude of the downward wave at z = 0 for unit incident amplitude.
Normal incidence from vacuum, time factor exp(-i omega t), lengths in nm.
The reference is a numerical solution of the wave equation that uses
no Fresnel coefficients.
"""
import numpy as np
from scipy.constants import h, c, e
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq

wavelength = 200.0
k0 = 2 * np.pi / wavelength


def numerical_film(N, Ns, d):
    """Integrate E'' = -N^2 E (in s = k0 z) upward from the substrate."""
    def rhs(s, y):
        return np.array([y[1], -N**2 * y[0]])
    start = np.array([1.0 + 0j, 1j * Ns])
    sol = solve_ivp(rhs, (k0 * d, 0.0), start, method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=0.1,
                    dense_output=True)
    assert sol.success
    E0, dE0 = sol.y[:, -1]
    incident = (E0 + dE0 / 1j) / 2
    reflected = (E0 - dE0 / 1j) / 2

    def absorption(z):
        field = sol.sol(k0 * np.asarray(z))[0] / incident
        return k0 * (N**2).imag * np.abs(field)**2

    def flux(z):
        E, dE = sol.sol(k0 * z) / incident
        return (np.conj(E) * dE).imag

    return absorption, flux, abs(reflected / incident)**2


def film_constants(N, Ns, d):
    r = (N - Ns) / (N + Ns)
    r01 = (1 - N) / (1 + N)
    A = 2 / (1 + N) / (1 + r01 * r * np.exp(2j * k0 * N * d))
    return abs(r), np.angle(r), abs(A)**2, 2 * k0 * N.imag


def closed_form(z, N, Ns, d):
    rho, phi, A2, alpha = film_constants(N, Ns, d)
    x = d - z
    return (2 * alpha * N.real * rho * A2 * np.exp(-alpha * d)
            * (np.cosh(alpha * x - np.log(rho))
               + np.cos(2 * k0 * N.real * x + phi)))


def without_cross_term(z, N, Ns, d):
    rho, phi, A2, alpha = film_constants(N, Ns, d)
    return alpha * N.real * A2 * (np.exp(-alpha * z)
                                  + rho**2 * np.exp(-alpha * (2 * d - z)))


N, Ns, d = 1.4 + 0.02j, 1.0 + 2.8j, 200.0
n, kappa = N.real, N.imag
rho, phi, A2, alpha = film_constants(N, Ns, d)
period = wavelength / (2 * n)
z = np.linspace(0, d, 20001)
q_func, flux, R = numerical_film(N, Ns, d)
q = q_func(z)

# Closed form against the numerical wave solution, for two films
assert np.allclose(q, closed_form(z, N, Ns, d), rtol=1e-6, atol=0)
N2, d2 = 1.4 + 0.2j, 400.0
z2 = np.linspace(0, d2, 20001)
q2 = numerical_film(N2, Ns, d2)[0](z2)
assert np.allclose(q2, closed_form(z2, N2, Ns, d2), rtol=1e-6, atol=0)

# Local energy balance: flux lost over a layer equals absorption in it
T = flux(d)
absorbed = simpson(q, x=z)
half = len(z) // 2
upper_half = simpson(q[:half + 1], x=z[:half + 1])
assert abs(absorbed - (1 - R - T)) < 1e-7
assert abs(upper_half - (flux(0.0) - flux(z[half]))) < 1e-7

# The cross term vanishes on integration over one full period
for top in (10.0, 47.0, 120.0):
    window = np.linspace(top, top + period, 4001)
    full = simpson(q_func(window), x=window)
    beams = simpson(without_cross_term(window, N, Ns, d), x=window)
    assert abs(full / beams - 1) < 1e-6

# Stationary points from the derived condition against the numerical profile
def stationary(depth):
    x = d - depth
    return (kappa * np.sinh(alpha * x - np.log(rho))
            - n * np.sin(2 * k0 * n * x + phi))

values = stationary(z)
predicted = np.array([brentq(stationary, z[i], z[i + 1])
                      for i in np.where(values[:-1] * values[1:] < 0)[0]])
slope = np.diff(q)
turns = np.where(slope[:-1] * slope[1:] < 0)[0] + 1
assert len(predicted) == len(turns) and len(turns) > 2
assert np.max(np.abs(predicted - z[turns])) < 0.02  # two grid spacings
is_max = slope[turns - 1] > 0

# Absorption rises with depth only within x_max of the substrate
rho2, phi2, A22, alpha2 = film_constants(N2, Ns, d2)
x_max = (np.arcsinh(N2.real / N2.imag) + np.log(rho2)) / alpha2
rising = np.where(np.diff(q2) > 0)[0]
assert 0 < x_max < d2 and len(rising) > 0
farthest_rise = d2 - z2[rising[0]]
assert farthest_rise < x_max
rise_count = 1 + int(np.sum(np.diff(rising) > 1))

# Matched substrate: no upward wave in the film, hence exponential decay
q_match_func, flux_match, R_match = numerical_film(N, N, d)
q_match = q_match_func(z)
beer = alpha * n * abs(2 / (1 + N))**2 * np.exp(-alpha * z)
assert np.allclose(q_match, beer, rtol=1e-6, atol=0)
assert np.all(np.diff(q_match) < 0)

# Transparent film: a standing wave is present but nothing is absorbed
q_clear, flux_clear, R_clear = numerical_film(1.4 + 0j, Ns, d)
assert abs(flux_clear(0.0) - flux_clear(d)) < 1e-8

intensity = 10.0  # W/m^2, equal to 1 mW/cm^2
photon_energy = h * c / (wavelength * 1e-9)
photon_flux = intensity / photon_energy * 1e-4  # per cm^2 per s
maxima, minima = predicted[is_max], predicted[~is_max]
z_hi = maxima[np.argmax(q_func(maxima))]
z_lo = minima[np.argmin(q_func(minima))]
q_hi, q_lo = float(q_func(z_hi)), float(q_func(z_lo))

print(f"wavelength {wavelength:.0f} nm; thickness {d:.0f} nm")
print(f"film index {N:.2f}; substrate index {Ns:.2f}")
print(f"alpha {1e3*alpha:.4f} 1/um; alpha*d {alpha*d:.4f}")
print(f"rho {rho:.4f}; phi {phi:.4f} rad; |A|^2 {A2:.4f}")
print(f"oscillation period {period:.2f} nm")
print("depth nm | q 1/um | q without cross term | q matched substrate")
for depth in (0.0, 50.0, 100.0, 150.0, 200.0):
    print(f"{depth:6.1f} | {1e3*float(q_func(depth)):.4f} | "
          f"{1e3*without_cross_term(depth, N, Ns, d):.4f} | "
          f"{1e3*float(q_match_func(depth)):.4f}")
print("interior stationary points:")
for depth, maximum in zip(predicted, is_max):
    kind = "maximum" if maximum else "minimum"
    print(f"  {kind} at {depth:.2f} nm, q {1e3*float(q_func(depth)):.4f} 1/um")
print(f"strongest maximum / weakest minimum {q_hi/q_lo:.2f}")
print(f"Beer factor exp(alpha*d) across whole film {np.exp(alpha*d):.4f}")
print(f"reflected R {R:.4f}; into substrate T {T:.4f}")
print(f"absorbed in film {absorbed:.4f}; sum {R+T+absorbed:.6f}")
print(f"matched substrate: R {R_match:.4f}, T {flux_match(d):.4f}, "
      f"absorbed {simpson(q_match, x=z):.4f}")
print(f"incident intensity {intensity*0.1:.1f} mW/cm^2")
print(f"photon energy {photon_energy/e:.4f} eV")
print(f"incident photon flux {photon_flux:.4e} 1/(cm^2 s)")
print(f"G at strongest maximum {q_hi*1e7*photon_flux:.3e} 1/(cm^3 s)")
print(f"G at weakest minimum {q_lo*1e7*photon_flux:.3e} 1/(cm^3 s)")
print(f"second film: index {N2:.2f}, thickness {d2:.0f} nm")
print(f"  alpha {1e3*alpha2:.4f} 1/um; rho {rho2:.4f}")
print(f"  bound x_max {x_max:.2f} nm from substrate")
print(f"  farthest rise found {farthest_rise:.2f} nm from substrate")
print(f"  number of separate rising intervals {rise_count}")
print("OK")
```

Printed output:

```
wavelength 200 nm; thickness 200 nm
film index 1.40+0.02j; substrate index 1.00+2.80j
alpha 1.2566 1/um; alpha*d 0.2513
rho 0.7585; phi -2.2936 rad; |A|^2 0.5818
oscillation period 71.43 nm
depth nm | q 1/um | q without cross term | q matched substrate
   0.0 | 0.2716 | 1.3798 | 1.2216
  50.0 | 1.2267 | 1.3406 | 1.1472
 100.0 | 2.4853 | 1.3067 | 1.0774
 150.0 | 0.6633 | 1.2779 | 1.0118
 200.0 | 0.4553 | 1.2541 | 0.9502
interior stationary points:
  maximum at 30.99 nm, q 2.5625 1/um
  minimum at 66.86 nm, q 0.1209 1/um
  maximum at 102.43 nm, q 2.5128 1/um
  minimum at 138.27 nm, q 0.0765 1/um
  maximum at 173.88 nm, q 2.4736 1/um
strongest maximum / weakest minimum 33.50
Beer factor exp(alpha*d) across whole film 1.2857
reflected R 0.4634; into substrate T 0.2588
absorbed in film 0.2778; sum 1.000000
matched substrate: R 0.0278, T 0.7561, absorbed 0.2160
incident intensity 1.0 mW/cm^2
photon energy 6.1992 eV
incident photon flux 1.0068e+15 1/(cm^2 s)
G at strongest maximum 2.580e+19 1/(cm^3 s)
G at weakest minimum 7.701e+17 1/(cm^3 s)
second film: index 1.40+0.20j, thickness 400 nm
  alpha 12.5664 1/um; rho 0.6847
  bound x_max 180.27 nm from substrate
  farthest rise found 127.40 nm from substrate
  number of separate rising intervals 2
OK
```
